# Solving the skyrmion profile and measuring the circular-wall radius error: verification in Python

```python
# Radial skyrmion boundary-value problem and the error of the circular-wall radius.
# Energy/(2 pi A t) = int [T'^2 + sin^2 T/x^2 + sin^2 T + d (T' + sin T cos T/x)] x dx
# x = r/Delta, Delta = sqrt(A/K), d = D/sqrt(A K), delta = pi d/4 = D/Dc,
# T(0) = pi, T(infinity) = 0, radius R where T = pi/2, t = film thickness.
# Under test: closed ansatz radius R = Delta*delta/sqrt(1-delta^2), width w = Delta*delta,
# whose relative error tends to a nonzero constant when D approaches Dc.
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import j0, j1

A, K, D = 15e-12, 0.6e6, 3e-3            # J/m, J/m^3, J/m^2
thickness, Ms, temperature, lattice = 1e-9, 0.6e6, 300.0, 0.25e-9
Delta = math.sqrt(A / K)
d_main = D / math.sqrt(A * K)
delta_main = math.pi * d_main / 4
Dc = 4 * math.sqrt(A * K) / math.pi
nm = Delta * 1e9                         # nm per reduced length
energy_eV = 2 * math.pi * A * thickness / const.e

# ---------- vector energy density against its radial form ----------
X, Y = sp.symbols('X Y', real=True)
angle = sp.pi * sp.exp(-(X**2 + Y**2) / 2)
rad = sp.sqrt(X**2 + Y**2)
m = [sp.sin(angle) * X / rad, sp.sin(angle) * Y / rad, sp.cos(angle)]
exchange_vec = sum(sp.diff(c, v)**2 for c in m for v in (X, Y))
dmi_vec = (m[2] * (sp.diff(m[0], X) + sp.diff(m[1], Y))
           - m[0] * sp.diff(m[2], X) - m[1] * sp.diff(m[2], Y))
point = {X: sp.Rational(3, 5), Y: sp.Rational(1, 2)}
r_p = math.hypot(0.6, 0.5)
T_p = math.pi * math.exp(-r_p**2 / 2)
slope_p = -r_p * T_p
assert abs(float(exchange_vec.subs(point).evalf())
           - slope_p**2 - math.sin(T_p)**2 / r_p**2) < 1e-10
assert abs(float(dmi_vec.subs(point).evalf())
           - slope_p - math.sin(T_p) * math.cos(T_p) / r_p) < 1e-10

# ---------- Euler-Lagrange equation from the radial Lagrangian ----------
x, F, P, ds = sp.symbols('x F P ds', positive=True)
lagr = x * (P**2 + sp.sin(F)**2 / x**2 + sp.sin(F)**2
            + ds * (P + sp.sin(F) * sp.cos(F) / x))
trial = sp.exp(-x) + x**2 / 3
put = {F: trial, P: sp.diff(trial, x)}
variation = sp.diff(lagr, F).subs(put) - sp.diff(sp.diff(lagr, P).subs(put), x)
sin_t, cos_t = sp.sin(trial), sp.cos(trial)
equation = (x * sp.diff(trial, x, 2) + sp.diff(trial, x)
            - (x + 1 / x) * sin_t * cos_t + ds * sin_t**2)
assert abs(float((variation + 2 * equation).subs({x: 0.7, ds: 1.3}).evalf())) < 1e-10

# ---------- circular-wall profile and its energies ----------
gl_x, gl_w = np.polynomial.legendre.leggauss(400)
grid, weight = 20 * (gl_x + 1), 20 * gl_w


def wall(R, w):
    q = np.sinh(R / w) / np.sinh(grid / w)
    s = 2 * q / (1 + q**2)
    c = (1 - q**2) / (1 + q**2)
    return s, c, -s / (w * np.tanh(grid / w))


def energy_parts(s, c, slope):
    exchange = np.sum(weight * grid * (slope**2 + s**2 / grid**2))
    dmi = np.sum(weight * (grid * slope + s * c))
    anisotropy = np.sum(weight * grid * s**2)
    return exchange, dmi, anisotropy


def full_energy(R, w, d):
    ex, dm, an = energy_parts(*wall(R, w))
    return ex + d * dm + an


def leading_energy(R, w, d):
    return 2 * (R / w + w / R) + 2 * w * R - math.pi * d * R


def closed_form(d):
    delta = math.pi * d / 4
    return delta / math.sqrt(1 - delta**2), delta


def minimum(function, d):
    out = minimize(function, closed_form(d), method='Nelder-Mead',
                   options=dict(xatol=1e-8, fatol=1e-13, maxiter=1000))
    assert out.success
    return out.x[0], out.x[1], out.fun


R_big, w_big = 20.0, 0.9
omitted = full_energy(R_big, w_big, 1.1) - leading_energy(R_big, w_big, 1.1)
assert abs(omitted / (math.pi**2 * w_big**3 / (6 * R_big**3)) - 1) < 0.02
R_closed, w_closed = closed_form(d_main)
R_lead, w_lead, _ = minimum(lambda p: leading_energy(p[0], p[1], d_main), d_main)
assert abs(R_lead - R_closed) < 1e-5 and abs(w_lead - w_closed) < 1e-5
R_fixed_formula = 1 / math.sqrt(2 * (1 - delta_main))
R_fixed = minimize_scalar(lambda R: leading_energy(R, 1.0, d_main),
                          bounds=(0.3, 5), method='bounded',
                          options=dict(xatol=1e-9)).x
assert abs(R_fixed - R_fixed_formula) < 1e-5
R_var, w_var, e_var = minimum(lambda p: full_energy(p[0], p[1], d_main), d_main)


# ---------- Newton solution on a uniform grid ----------
def newton(d, R0, w0, h):
    n = int(round((math.ceil(R0) + 16) / h))
    rho = h * np.arange(n + 1)
    theta = 2 * np.arctan2(np.sinh(R0 / w0), np.sinh(rho / w0))
    theta[0], theta[-1] = math.pi, 0.0
    r = rho[1:-1]
    outer, inner = r + h / 2, r - h / 2
    updates = []
    for _ in range(30):
        t = theta[1:-1]
        residual = ((outer * (theta[2:] - t) - inner * (t - theta[:-2])) / h**2
                    - 0.5 * np.sin(2 * t) * (r + 1 / r) + d * np.sin(t)**2)
        bands = np.zeros((3, n - 1))
        bands[0, 1:] = outer[:-1] / h**2
        bands[1] = (-(outer + inner) / h**2 - np.cos(2 * t) * (r + 1 / r)
                    + d * np.sin(2 * t))
        bands[2, :-1] = inner[1:] / h**2
        step = solve_banded((1, 1), bands, -residual)
        theta[1:-1] += step
        updates.append(float(np.max(np.abs(step))))
        if updates[-1] < 1e-7:
            break
    assert updates[-1] < 1e-7
    curve = CubicSpline(rho, theta)
    R = brentq(lambda z: float(curve(z)) - math.pi / 2, h, rho[-1], xtol=1e-13)
    return R, curve, rho[-1], updates


def bvp_radius(d):
    R0, w0, _ = minimum(lambda p: full_energy(p[0], p[1], d), d)
    coarse = newton(d, R0, w0, 0.02)[0]
    fine = newton(d, R0, w0, 0.01)[0]
    return (4 * fine - coarse) / 3, R0


steps_h = (0.02, 0.01, 0.005)
runs = [newton(d_main, R_var, w_var, h) for h in steps_h]
radii = [run[0] for run in runs]
order_ratio = (radii[0] - radii[1]) / (radii[1] - radii[2])
assert abs(order_ratio - 4) < 0.1
R_bvp = (4 * radii[2] - radii[1]) / 3
curve, edge, updates = runs[2][1:]


# ---------- independent solution: shooting from the centre ----------
def shoot(a, d):
    def rhs(rho, y):
        s, c = math.sin(y[0]), math.cos(y[0])
        return [y[1], -y[1] / rho + s * c * (1 + 1 / rho**2) + d * s * s / rho]

    def reaches_pi(rho, y):
        return y[0] - math.pi

    def turns_back(rho, y):
        return y[1]

    def half_way(rho, y):
        return y[0] - math.pi / 2
    reaches_pi.terminal = True
    turns_back.terminal = True
    start = 1e-3
    b = (d * a**2 + a - 2 * a**3 / 3) / 8
    sol = solve_ivp(rhs, (start, 60), [a * start + b * start**3, a + 3 * b * start**2],
                    method='DOP853', rtol=1e-11, atol=1e-13,
                    events=(reaches_pi, turns_back, half_way))
    crossing = sol.t_events[2]
    return len(sol.t_events[0]) > 0, (crossing[0] if len(crossing) else math.nan)


low, high = 0.3, 20.0
fate_low = shoot(low, d_main)[0]
assert fate_low != shoot(high, d_main)[0]
for _ in range(50):
    middle = 0.5 * (low + high)
    fate, R_shoot = shoot(middle, d_main)
    if fate == fate_low:
        low = middle
    else:
        high = middle
central_slope = 0.5 * (low + high)
assert abs(R_shoot - R_bvp) < 1e-6
assert abs(-float(curve(0.0, 1)) - central_slope) < 1e-3

# ---------- energy of the solution, scaling identity, variational bound ----------
inside = grid < edge
T_grid = np.where(inside, curve(np.minimum(grid, edge)), 0.0)
slope_grid = np.where(inside, curve(np.minimum(grid, edge), 1), 0.0)
e_ex, e_dm, e_an = energy_parts(np.sin(T_grid), np.cos(T_grid), slope_grid)
e_dm *= d_main
e_bvp = e_ex + e_dm + e_an
virial = e_dm + 2 * e_an
assert abs(virial) < 2e-4
assert e_var > e_bvp
slope_at_R = abs(float(curve(R_bvp, 1)))
slope_max = float(np.max(np.abs(slope_grid)))
ansatz_angle = 2 * np.arctan2(np.sinh(R_closed / w_closed), np.sinh(grid / w_closed))
angle_gap = math.degrees(float(np.max(np.abs(ansatz_angle - T_grid))))

# ---------- limit of large radius ----------


def curvature_response(z):
    sech = 1 / math.cosh(z)
    G = 2 / math.pi * (sech * math.tanh(z) + math.atan(math.sinh(z))) - math.tanh(z)
    return (G * math.cosh(z))**2


a_limit = 2 - 2 * quad(curvature_response, 0, 15, epsabs=1e-12)[0]
scaled = []
for gap in (0.005, 0.0025):
    R_near, _ = bvp_radius(4 * (1 - gap) / math.pi)
    scaled.append(4 * gap * R_near**2)
a_numeric = 2 * scaled[1] - scaled[0]
assert abs(a_numeric - a_limit) < 0.005
assert abs(a_numeric - 2) > 0.03
limit_error = 100 * (math.sqrt(2 / a_limit) - 1)

# ---------- scan in D at fixed A and K ----------
scan = []
for D_scan in (2.0e-3, 2.5e-3, 3.0e-3, 3.4e-3, 3.7e-3):
    d_scan = D_scan / math.sqrt(A * K)
    R_num, R_family = bvp_radius(d_scan)
    R_formula = closed_form(d_scan)[0]
    scan.append((D_scan * 1e3, R_num * nm, R_formula * nm,
                 100 * (R_formula / R_num - 1), 100 * (R_family / R_num - 1)))
assert abs(scan[2][1] / nm - R_bvp) < 1e-5

# ---------- neglected nonlocal dipolar energy ----------
k_x, k_w = np.polynomial.legendre.leggauss(240)
k, k_weight = 7.5 * (k_x + 1), 7.5 * k_w
bessel0, bessel1 = j0(np.outer(k, grid)), j1(np.outer(k, grid))
tau = thickness / Delta
screen = 1 + np.expm1(-k * tau) / (k * tau)
pair = quad(lambda z: (tau - z) * math.exp(-k[100] * z), 0, tau)[0]
assert abs(k[100] * pair / tau - screen[100]) < 1e-10
Kd = const.mu_0 * Ms**2 / 2


def dipolar_energy(R, w):
    s, c, _ = wall(R, w)
    U = bessel0 @ (weight * grid * (c - 1))
    V = bessel1 @ (weight * grid * s)
    return Kd / K * np.sum(k_weight * k * screen * (V**2 - U**2))


s_v, c_v, _ = wall(R_var, w_var)
U_v = bessel0 @ (weight * grid * (c_v - 1))
assert abs(np.sum(k_weight * k * U_v**2)
           / np.sum(weight * grid * (c_v - 1)**2) - 1) < 1e-5
R_dip, w_dip, _ = minimum(lambda p: full_energy(p[0], p[1], d_main)
                          + dipolar_energy(p[0], p[1]), d_main)


# ---------- thermal breathing, collapse limit, lattice, meaning of K ----------
def relaxed_energy(R):
    return minimize_scalar(lambda w: full_energy(R, w, d_main), bounds=(0.3, 2),
                           method='bounded', options=dict(xatol=1e-9)).fun


dR = 0.05
stiffness = (relaxed_energy(R_var + dR) - 2 * relaxed_energy(R_var)
             + relaxed_energy(R_var - dR)) / dR**2
assert stiffness > 0
kT_eV = const.k * temperature / const.e
thermal_spread = math.sqrt(kT_eV / (energy_eV * stiffness))
assert abs(energy_parts(*wall(0.01, 0.8))[0] - 4) < 0.01
collapse_gap = (4 - e_bvp) * energy_eV
lattice_error = 100 * (lattice * slope_max / Delta)**2 / 12
K_reduced = K - Kd
d_reduced = D / math.sqrt(A * K_reduced)
R_reduced = bvp_radius(d_reduced)[0] * math.sqrt(A / K_reduced) * 1e9

print(f"A = {A*1e12:.1f} pJ/m, K = {K/1e6:.2f} MJ/m3, D = {D*1e3:.2f} mJ/m2")
print(f"wall length Delta = {nm:.4f} nm, reduced DMI d = {d_main:.5f}")
print(f"critical Dc = {Dc*1e3:.4f} mJ/m2, delta = D/Dc = {delta_main:.5f}")
print("Newton largest updates (rad), finest grid: "
      + ", ".join(f"{u:.1e}" for u in updates))
for h, R in zip(steps_h, radii):
    print(f"grid step {h*nm:.3f} nm: radius = {R*nm:.6f} nm")
print(f"ratio of successive radius differences = {order_ratio:.4f}")
print(f"extrapolated radius = {R_bvp*nm:.6f} nm")
print(f"shooting radius = {R_shoot*nm:.6f} nm")
print(f"central slope a = {central_slope:.6f} rad per Delta")
print(f"1/|slope| at R: solution {nm/slope_at_R:.4f} nm, "
      f"closed ansatz {w_closed*math.tanh(R_closed/w_closed)*nm:.4f} nm")
print(f"energy unit 2 pi A t = {energy_eV:.5f} eV, t = {thickness*1e9:.1f} nm")
print(f"exchange energy = {e_ex*energy_eV:.4f} eV")
print(f"DMI energy = {e_dm*energy_eV:.4f} eV")
print(f"anisotropy energy = {e_an*energy_eV:.4f} eV")
print(f"total energy = {e_bvp*energy_eV:.5f} eV")
print(f"scaling identity residual = {virial*energy_eV:.1e} eV")
print(f"closed ansatz: R = {R_closed*nm:.4f} nm, w = {w_closed*nm:.4f} nm")
print(f"closed ansatz radius error = {(R_closed-R_bvp)*nm:+.4f} nm "
      f"= {100*(R_closed/R_bvp-1):+.3f} %")
print(f"full-energy ansatz: R = {R_var*nm:.4f} nm, w = {w_var*nm:.4f} nm")
print(f"part from approximate integrals = {(R_closed-R_var)*nm:+.4f} nm")
print(f"part from restricted shape = {(R_var-R_bvp)*nm:+.4f} nm")
print(f"full-energy ansatz energy excess = {(e_var-e_bvp)*energy_eV*1e3:.4f} meV")
print(f"fixed-width wall: R = {R_fixed_formula*nm:.4f} nm, "
      f"error = {100*(R_fixed_formula/R_bvp-1):+.2f} %")
print(f"largest angle gap, closed ansatz to solution = {angle_gap:.2f} degrees")
print("scan: D (mJ/m2), R solved (nm), R closed (nm), error (%), full-energy error (%)")
for row in scan:
    print("  {:.1f}  {:.4f}  {:.4f}  {:+.3f}  {:+.3f}".format(*row))
print(f"large-radius coefficient: integral {a_limit:.5f}, solutions {a_numeric:.5f}")
print(f"limiting radius error for D to Dc = {limit_error:+.3f} %")
print(f"Ms = {Ms/1e6:.2f} MA/m, mu0 Ms^2/2 = {Kd/1e6:.4f} MJ/m3")
print(f"radius shift from nonlocal dipolar energy = {(R_dip-R_var)*nm:+.4f} nm")
print(f"T = {temperature:.0f} K, kT = {kT_eV*1e3:.2f} meV")
print(f"rms thermal breathing of radius (harmonic) = {thermal_spread*nm:.3f} nm")
print(f"zero-radius continuum energy 8 pi A t = {4*energy_eV:.4f} eV")
print(f"gap to that energy = {collapse_gap:.4f} eV = {collapse_gap/kT_eV:.1f} kT")
print(f"lattice {lattice*1e9:.2f} nm: largest exchange error = {lattice_error:.4f} %")
print(f"if K were bare: K reduced = {K_reduced/1e6:.4f} MJ/m3, "
      f"D/Dc = {math.pi*d_reduced/4:.5f}")
print(f"radius in that case, local shape anisotropy only = {R_reduced:.2f} nm")
print("no test failed")
```

It prints:

```
A = 15.0 pJ/m, K = 0.60 MJ/m3, D = 3.00 mJ/m2
wall length Delta = 5.0000 nm, reduced DMI d = 1.00000
critical Dc = 3.8197 mJ/m2, delta = D/Dc = 0.78540
Newton largest updates (rad), finest grid: 6.0e-03, 2.3e-04, 4.3e-08
grid step 0.100 nm: radius = 7.010441 nm
grid step 0.050 nm: radius = 7.010414 nm
grid step 0.025 nm: radius = 7.010407 nm
ratio of successive radius differences = 4.0033
extrapolated radius = 7.010405 nm
shooting radius = 7.010405 nm
central slope a = 0.919995 rad per Delta
1/|slope| at R: solution 3.8617 nm, closed ansatz 3.6284 nm
energy unit 2 pi A t = 0.58825 eV, t = 1.0 nm
exchange energy = 2.9339 eV
DMI energy = -2.6411 eV
anisotropy energy = 1.3205 eV
total energy = 1.61336 eV
scaling identity residual = -4.1e-06 eV
closed ansatz: R = 6.3442 nm, w = 3.9270 nm
closed ansatz radius error = -0.6662 nm = -9.503 %
full-energy ansatz: R = 7.0220 nm, w = 4.1661 nm
part from approximate integrals = -0.6778 nm
part from restricted shape = +0.0116 nm
full-energy ansatz energy excess = 0.2312 meV
fixed-width wall: R = 7.6320 nm, error = +8.87 %
largest angle gap, closed ansatz to solution = 10.43 degrees
scan: D (mJ/m2), R solved (nm), R closed (nm), error (%), full-energy error (%)
  2.0  2.1746  3.0729  +41.311  -0.632
  2.5  3.9536  4.3283  +9.478  +0.226
  3.0  7.0104  6.3442  -9.503  +0.165
  3.4  11.6246  9.7658  -15.990  -0.639
  3.7  21.5628  19.4980  -9.576  -0.982
large-radius coefficient: integral 1.92097, solutions 1.91942
limiting radius error for D to Dc = +2.036 %
Ms = 0.60 MA/m, mu0 Ms^2/2 = 0.2262 MJ/m3
radius shift from nonlocal dipolar energy = +0.3773 nm
T = 300 K, kT = 25.85 meV
rms thermal breathing of radius (harmonic) = 1.325 nm
zero-radius continuum energy 8 pi A t = 2.3530 eV
gap to that energy = 0.7396 eV = 28.6 kT
lattice 0.25 nm: largest exchange error = 0.0356 %
if K were bare: K reduced = 0.3738 MJ/m3, D/Dc = 0.99505
radius in that case, local shape anisotropy only = 63.33 nm
no test failed
```
